# The nonzero (222) Fourier component of electron density in diamond-structure crystals: a numerical check

```python
"""(222) density component in the diamond structure (Hartree atomic units).
Tests: (1) space-group extinction criterion vs orbit sums of general points;
(2) analytic Fourier components of spherical, l=4, l=3 and bond-charge models vs
FFT of real-space lattice sums; (3) empirical-pseudopotential density by
convolution vs FFT of |psi|^2, and its even/odd split about an atom;
(4) second-order perturbation formula vs diagonalization.
n(G) = Omega*rho(G), electrons per primitive cell; origin at a bond centre."""
import itertools
import numpy as np
from scipy.constants import physical_constants as pc

bohr_A = pc["Bohr radius"][0] * 1e10
Ha_eV = pc["Hartree energy in eV"][0]
a = 5.43 / bohr_A
Omega = a**3 / 4
g0 = 2 * np.pi / a
A_vec = 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])   # units of a
B_vec = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])      # units of 2pi/a
tau = np.ones(3) / 8                                        # units of a
Z, alpha, beta, gamma, q_b, alpha_b = 4.0, 0.5, -0.3, 0.05, 0.3, 1.0
form = {3: -0.105, 8: 0.020, 11: 0.040}                     # Ha
hkls = [(1, 1, 1), (2, 0, 0), (2, 2, 0), (3, 1, 1), (2, 2, 2), (4, 0, 0), (4, 4, 2)]
G222, G200 = (2, 2, 2), (2, 0, 0)

def fcc_vectors(m):
    r = range(-m, m + 1)
    return np.array([g for g in itertools.product(r, r, r)
                     if g[0] % 2 == g[1] % 2 == g[2] % 2])

# ---- 1. space group, found as the operations mapping the atoms onto themselves
def is_lattice(d):
    x = B_vec @ d
    return np.allclose(x, np.round(x), atol=1e-10)

ops = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        R = np.diag(signs) @ np.eye(3)[list(perm)]
        for s in (1, -1):
            t = s * tau - R @ tau
            if is_lattice(-R @ tau + t + s * tau):
                ops.append((R, t))
assert len(ops) == 48

def forbidden(G):
    G = np.array(G)
    return any(np.allclose(R @ G, G) and abs(np.exp(2j * np.pi * G @ t) - 1) > 1e-8
               for R, t in ops)

def orbit_sum(G, x):
    return sum(np.exp(-2j * np.pi * np.dot(G, R @ x + t)) for R, t in ops)

points = np.random.default_rng(1).random((3, 3))
for G in fcc_vectors(4):
    assert forbidden(G) == (max(abs(orbit_sum(G, x)) for x in points) < 1e-9)
assert forbidden(G200) and not forbidden(G222)
assert abs(orbit_sum(G222, tau)) < 1e-10      # atomic site: special position
n_fix = sum(np.allclose(R @ np.array(G222), G222) for R, t in ops)
assert n_fix == 6

# ---- 2. model densities on a real-space grid of the primitive cell
N = 24
frac = np.stack(np.meshgrid(*[np.arange(N) / N] * 3, indexing="ij"), -1)
grid = (frac.reshape(-1, 3) @ A_vec) * a
images = np.array(list(itertools.product(range(-2, 3), repeat=3))) @ A_vec * a

def lattice_sum(site, f):
    return sum(f(grid - L - site * a) for L in images).reshape(N, N, N)

def coeff(field, G):          # cell average of field * exp(-iG.r)
    m = np.round(A_vec @ np.array(G)).astype(int) % N
    return np.fft.fftn(field)[tuple(m)] / N**3

gauss = lambda s, al: (al / np.pi)**1.5 * np.exp(-al * (s * s).sum(-1))
K4 = lambda s: (s**4).sum(-1) - 0.6 * (s * s).sum(-1)**2
two_atoms = lambda f: lattice_sum(tau, f) + lattice_sum(-tau, lambda s: f(-s))
rho_g = two_atoms(lambda s: gauss(s, alpha))
rho_3 = two_atoms(lambda s: beta * s.prod(-1) * gauss(s, alpha))
rho_4 = two_atoms(lambda s: gamma * K4(s) * gauss(s, alpha))
bond_dirs = np.array([[-1, -1, -1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]]) / 8
rho_b = sum(lattice_sum(tau + d, lambda s: q_b * gauss(s, alpha_b)) for d in bond_dirs)
models = {"sph": Z * rho_g, "even": Z * rho_g + rho_4,
          "odd": Z * rho_g + rho_4 + rho_3, "bond": (Z - 2 * q_b) * rho_g + rho_b}

def S_atom(G): return 2 * np.cos(np.pi * sum(G) / 4)
def S_bond(G):
    h, k, l = G
    return 1 + sum(np.cos(np.pi * x / 2) for x in (k + l, h + l, h + k))

def formulas(hkl):
    G = g0 * np.array(hkl, float)
    e, eb = np.exp(-G @ G / (4 * alpha)), np.exp(-G @ G / (4 * alpha_b))
    re = (Z + gamma * K4(G) / (16 * alpha**4)) * e
    im = beta * G.prod() * e / (8 * alpha**3)
    S, sn = S_atom(hkl), 2 * np.sin(np.pi * sum(hkl) / 4)
    return {"sph": Z * e * S, "even": re * S, "odd": re * S + im * sn,
            "bond": (Z - 2 * q_b) * e * S + q_b * eb * S_bond(hkl)}

for G in hkls:
    for name, value in formulas(G).items():
        assert abs(Omega * coeff(models[name], G) - value) < 1e-10
G2 = 12 * g0**2
e_a, e_b = np.exp(-G2 / (4 * alpha)), np.exp(-G2 / (4 * alpha_b))
ImF_l3 = beta * (2 * g0)**3 * e_a / (8 * alpha**3)
ImF_b = (0.5 * q_b * e_b * np.exp(-2j * np.pi * bond_dirs @ np.array(G222)).sum()).imag
assert abs(-2 * ImF_b - Omega * coeff(models["bond"], G222)) < 1e-10
assert abs(-2 * ImF_l3 - Omega * coeff(models["odd"], G222)) < 1e-10

idx = (N // 4 - np.arange(N)) % N            # inversion through atom A (frac 1/8)
invert = lambda f: f[np.ix_(idx, idx, idx)]
sph_odd = 0.5 * (models["sph"] - invert(models["sph"]))
assert Omega * abs(sph_odd).max() > 1 and abs(Omega * coeff(sph_odd, G222)) < 1e-10
v_x = -(3 * models["sph"] / np.pi)**(1 / 3)
vx222 = coeff(v_x, G222)
assert abs(vx222.real) > 1e-5 and abs(coeff(v_x, G200)) < 1e-10

# ---- 3. plane-wave diagonalization with V(222) = 0
allG = fcc_vectors(9)
key = lambda g: (g[..., 0] * 64 + g[..., 1]) * 64 + g[..., 2]

def potential(d):
    n2 = (d * d).sum(-1)
    return sum(v * (n2 == n) for n, v in form.items()) * np.cos(np.pi * d.sum(-1) / 4)

def solve(k, cut, lam=1.0):
    Gs = allG[((allG + k)**2).sum(1) < cut]
    d = Gs[:, None] - Gs[None]
    H = lam * potential(d) + np.diag(0.5 * g0**2 * ((Gs + k)**2).sum(1))
    E, C = np.linalg.eigh(H)
    return Gs, key(d), E, C

def epm(nk, cut, real_space=False):
    n, dens, top, bottom = dict.fromkeys(hkls, 0.0), np.zeros((N, N, N)), -9.0, 9.0
    for ijk in itertools.product(range(nk), repeat=3):
        Gs, dk, E, C = solve(np.array(ijk) @ B_vec / nk, cut)
        top, bottom = max(top, E[3]), min(bottom, E[4])
        P = C[:, :4] @ C[:, :4].T
        for G in hkls:
            n[G] += 2 / nk**3 * P[dk == key(np.array(G))].sum()
        if real_space:
            m = np.round(Gs @ A_vec.T).astype(int) % N
            box = np.zeros((4, N, N, N))
            box[:, m[:, 0], m[:, 1], m[:, 2]] = C[:, :4].T
            u = np.fft.ifftn(box, axes=(1, 2, 3)) * N**3
            dens += 2 / nk**3 * (abs(u)**2).sum(0)      # Omega*rho(r)
    return n, dens, bottom - top

assert abs(potential(np.array(G222))) < 1e-15
n6, dens, gap = epm(6, 24.3, True)
n4, n8, n6big = epm(4, 24.3)[0], epm(8, 24.3)[0], epm(6, 34.3)[0]
assert gap > 0 and abs(dens.mean() - 8) < 1e-10
for G in hkls:
    assert abs(coeff(dens, G) - n6[G]) < 1e-10
assert abs(n6[G200]) < 1e-9 and n6[G222] > 0.1
# residual k-mesh and basis errors must be small against the effect itself
assert abs(n8[G222] - n6[G222]) < 0.02 and abs(n6big[G222] - n6[G222]) < 0.02
even, odd = 0.5 * (dens + invert(dens)), 0.5 * (dens - invert(dens))
sinGs = np.sin((grid - tau * a) @ (g0 * np.array(G222))).reshape(N, N, N)
assert abs(coeff(even, G222)) < 1e-9 and abs((odd * sinGs).mean() - n6[G222]) < 1e-9
vH = 4 * np.pi * n6[G222] / (Omega * G2)

# ---- 4. lowest orbital at Gamma: (222) appears at second order in V
def orbital_222(lam):
    Gs, dk, E, C = solve(np.zeros(3), 24.3, lam)
    return np.outer(C[:, 0], C[:, 0])[dk == key(np.array(G222))].sum()

G = np.array(G222)
G1 = np.array([g for g in fcc_vectors(4) if g.any() and (g - G).any()])
kin = lambda g: 0.5 * g0**2 * (g * g).sum(-1)
term_c2 = 2 * (potential(G - G1) * potential(G1) / (kin(G) * kin(G1))).sum()
term_c11 = (potential(-G1) * potential(G - G1) / (kin(G1) * kin(G - G1))).sum()
lam = 0.01
second = (orbital_222(lam) + orbital_222(-lam)) / (2 * lam**2)   # error O(lam^2)
first = (orbital_222(lam) - orbital_222(-lam)) / (2 * lam)       # O(lam^2)
assert abs(second / (term_c2 + term_c11) - 1) < 1e-3 and abs(first) < 1e-4

# ---- output
z = lambda x: round(float(x), 10) + 0.0
print(f"a = 5.43 A = {a:.4f} bohr, Omega = {Omega:.3f} bohr^3, 2pi/a = {g0:.5f} 1/bohr")
print(f"bond length = {np.sqrt(3) * a / 4:.4f} bohr, |G222|^2 = {G2:.4f} 1/bohr^2")
print(f"Z = {Z} e, alpha = {alpha} bohr^-2, beta = {beta} e/bohr^3, gamma = {gamma} e/bohr^4")
print(f"q = {q_b} e per bond, alpha_b = {alpha_b} bohr^-2, atom charge = {Z - 2 * q_b:.1f} e")
print("form factors v3, v8, v11 = -0.105, 0.020, 0.040 Ha; FFT grid 24^3")
print(f"space-group operations = {len(ops)}, fixing (222) = {n_fix}")
print("n(hkl) in e/primitive cell; S dimensionless")
print("hkl  forbid  S_atom  S_bond     sph    +l=4  +l=4,3    bond     EPM")
for g in hkls:
    f = formulas(g)
    row = [S_atom(g), S_bond(g), f["sph"], f["even"], f["odd"], f["bond"], n6[g]]
    print("".join(map(str, g)), f"{str(forbidden(g)):>6}", *[f"{z(x):7.4f}" for x in row])
print(f"Gx*Gy*Gz(222) = {(2 * g0)**3:.4f} bohr^-3")
print(f"exp(-G^2/4alpha) = {e_a:.5f}, exp(-G^2/4alpha_b) = {e_b:.5f}")
print(f"Im F(222): l=3 model = {ImF_l3:.5f} e, half-bond model = {ImF_b:.5f} e")
print(f"spherical model: max |Omega*rho_odd| about atom = {Omega * abs(sph_odd).max():.3f} e/cell")
print(f"LDA exchange V_x(222), spherical model = {vx222.real:.6f} Ha = {vx222.real * Ha_eV:.4f} eV")
print(f"EPM cutoffs = {0.5 * g0**2 * 24.3:.3f} Ha and {0.5 * g0**2 * 34.3:.3f} Ha")
print(f"plane waves at Gamma = {len(solve(np.zeros(3), 24.3)[0])} and {len(solve(np.zeros(3), 34.3)[0])}")
print(f"EPM n(222), mesh 4^3, 6^3, 8^3 = {n4[G222]:.4f}, {n6[G222]:.4f}, {n8[G222]:.4f} e/cell")
print(f"EPM n(222), mesh 6^3, larger cutoff = {n6big[G222]:.4f} e/cell")
print(f"EPM n(222) per cubic cell (6^3) = {4 * n6[G222]:.3f} e")
print(f"EPM |n(222)/n(111)| = {abs(n6[G222] / n6[(1, 1, 1)]):.3f}")
print(f"EPM gap on 6^3 mesh = {gap * Ha_eV:.3f} eV")
print(f"EPM Omega*rho: bond centre = {dens[0, 0, 0]:.2f}, atom = {dens[3, 3, 3]:.2f}, "
      f"back-bond = {dens[6, 6, 6]:.2f} e/cell")
print(f"EPM integral rho_odd sin(G.s) = {(odd * sinGs).mean():.4f} e/cell")
print(f"equivalent bond charge n(222)/(4 exp) at alpha_b = {n6[G222] / (4 * e_b):.3f} e")
print(f"V_H(222) = {vH:.5f} Ha = {vH * Ha_eV:.4f} eV")
for g in [(1, 1, 1), (-1, 1, 1), (3, 1, 1), (3, 1, -1), (-1, 1, 3)]:
    print(f"V{g} = {potential(np.array(g)):.5f} Ha, E_G = {kin(np.array(g)):.4f} Ha")
print(f"E_G(222) = {kin(G):.4f} Ha")
print(f"Gamma orbital, 2nd order: {term_c2:.6f} + {term_c11:.6f} = {term_c2 + term_c11:.6f} e")
print(f"diagonalization, lambda = {lam}: 2nd order {second:.6f} e, 1st order {first:.1e} e")
print("ALL CHECKS PASSED")
```

Output:

```
a = 5.43 A = 10.2612 bohr, Omega = 270.107 bohr^3, 2pi/a = 0.61232 1/bohr
bond length = 4.4432 bohr, |G222|^2 = 4.4993 1/bohr^2
Z = 4.0 e, alpha = 0.5 bohr^-2, beta = -0.3 e/bohr^3, gamma = 0.05 e/bohr^4
q = 0.3 e per bond, alpha_b = 1.0 bohr^-2, atom charge = 3.4 e
form factors v3, v8, v11 = -0.105, 0.020, 0.040 Ha; FFT grid 24^3
space-group operations = 48, fixing (222) = 6
n(hkl) in e/primitive cell; S dimensionless
hkl  forbid  S_atom  S_bond     sph    +l=4  +l=4,3    bond     EPM
111  False -1.4142 -2.0000 -3.2235 -3.2099 -3.2654 -3.1929 -1.6485
200   True  0.0000  0.0000  0.0000  0.0000  0.0000  0.0000  0.0000
220  False -2.0000  0.0000 -1.7855 -1.7654 -1.7654 -1.5176  0.2780
311  False -1.4142  2.0000 -0.7194 -0.7326 -0.6954 -0.3975  0.4704
222  False  0.0000  4.0000  0.0000  0.0000  0.1162  0.3897  0.5254
400  False -2.0000  4.0000 -0.3985 -0.4702 -0.4702 -0.0709  0.2753
442  False  0.0000  0.0000  0.0000  0.0000 -0.0052  0.0000  0.0125
Gx*Gy*Gz(222) = 1.8367 bohr^-3
exp(-G^2/4alpha) = 0.10544, exp(-G^2/4alpha_b) = 0.32471
Im F(222): l=3 model = -0.05810 e, half-bond model = -0.19483 e
spherical model: max |Omega*rho_odd| about atom = 34.300 e/cell
LDA exchange V_x(222), spherical model = 0.004597 Ha = 0.1251 eV
EPM cutoffs = 4.556 Ha and 6.430 Ha
plane waves at Gamma = 137 and 181
EPM n(222), mesh 4^3, 6^3, 8^3 = 0.5398, 0.5254, 0.5230 e/cell
EPM n(222), mesh 6^3, larger cutoff = 0.5292 e/cell
EPM n(222) per cubic cell (6^3) = 2.102 e
EPM |n(222)/n(111)| = 0.319
EPM gap on 6^3 mesh = 0.943 eV
EPM Omega*rho: bond centre = 27.42, atom = 5.73, back-bond = 5.70 e/cell
EPM integral rho_odd sin(G.s) = 0.5254 e/cell
equivalent bond charge n(222)/(4 exp) at alpha_b = 0.405 e
V_H(222) = 0.00543 Ha = 0.1478 eV
V(1, 1, 1) = 0.07425 Ha, E_G = 0.5624 Ha
V(-1, 1, 1) = -0.07425 Ha, E_G = 0.5624 Ha
V(3, 1, 1) = -0.02828 Ha, E_G = 2.0622 Ha
V(3, 1, -1) = -0.02828 Ha, E_G = 2.0622 Ha
V(-1, 1, 3) = -0.02828 Ha, E_G = 2.0622 Ha
E_G(222) = 2.2496 Ha
Gamma orbital, 2nd order: 0.023458 + 0.029421 = 0.052878 e
diagonalization, lambda = 0.01: 2nd order 0.052877 e, 1st order -3.4e-07 e
ALL CHECKS PASSED
```
